# How back-bond angles shift the energy of a dangling hybrid: verification in Python

```python
"""Bare energy of a dangling s-p hybrid versus back-bond angle.

Result under test: with s-p splitting D = E_p - E_s, three equal angles theta
between the back bonds give the dangling hybrid the s weight
    f = (1 + 2 cos theta) / (1 - cos theta),  energy E_p - f D,
so its slope at the tetrahedral angle is (9 sqrt(2)/8) D per radian.
A seven-orbital cluster (s, three p, three neighbour hybrids, coupling V)
sizes the neighbour mixing that the bare energy neglects: its nonbonding level
has slope w (3 sqrt(2)/4) D, with w = 1 / (1 + 3 D^2 / (16 V^2)).
Energies are in eV with E_p = 0, lengths in angstrom, angles in radians.
"""
import numpy as np
from scipy import constants as const
from scipy.linalg import null_space
from scipy.optimize import fsolve

SPLITTING = 7.2            # eV
COUPLING = 4.0             # eV, rough
BOND_LENGTH = 2.35         # angstrom, rough
MASS_U = 28.0              # atomic mass units, rough
MODE_QUANTUM = 0.050       # eV, rough
TEMPERATURE = 300.0        # K
DEGREE = np.pi / 180
TETRA = np.arccos(-1 / 3)
STEP = 0.02 * DEGREE       # finite-difference step


def bond_directions(t12, t13, t23):
    """Unit vectors (rows) with the three given mutual angles."""
    gram = np.array([[1, np.cos(t12), np.cos(t13)],
                     [np.cos(t12), 1, np.cos(t23)],
                     [np.cos(t13), np.cos(t23), 1]])
    return np.linalg.cholesky(gram)


def hybrid_set(bonds):
    """Rows: three back hybrids along the bonds, then the dangling hybrid."""
    def overlaps(mu):
        return [1 + mu[i] * mu[j] * (bonds[i] @ bonds[j])
                for i, j in ((0, 1), (0, 2), (1, 2))]
    mu, _, flag, message = fsolve(overlaps, [np.sqrt(3)] * 3,
                                  xtol=1e-13, full_output=True)
    assert np.max(np.abs(overlaps(mu))) < 1e-10, message
    back = np.column_stack([np.ones(3), mu[:, None] * bonds])
    back /= np.linalg.norm(back, axis=1)[:, None]
    dangling = null_space(back)[:, 0]
    if dangling[0] < 0:
        dangling = -dangling
    return np.vstack([back, dangling])


def bare_energy(t12, t13=None, t23=None):
    """Expectation value of the free-atom Hamiltonian in the dangling hybrid."""
    t13 = t12 if t13 is None else t13
    t23 = t12 if t23 is None else t23
    dangling = hybrid_set(bond_directions(t12, t13, t23))[3]
    return dangling @ np.diag([-SPLITTING, 0, 0, 0]) @ dangling


def s_weight(theta):
    return (1 + 2 * np.cos(theta)) / (1 - np.cos(theta))


def cluster_level(theta, coupling, delete_direct=False):
    """Nonbonding level of the cluster, and its weight on the dangling hybrid."""
    bonds = bond_directions(theta, theta, theta)
    ham = np.zeros((7, 7))
    ham[0, 0] = -SPLITTING
    ham[4:, 4:] = -SPLITTING / 4 * np.eye(3)
    ham[4:, 0] = -coupling / 2
    ham[4:, 1:4] = -coupling * np.sqrt(3) / 2 * bonds
    ham[:4, 4:] = ham[4:, :4].T
    rotation = np.eye(7)
    rotation[:4, :4] = hybrid_set(bonds)
    ham = rotation @ ham @ rotation.T
    if delete_direct:
        ham[3, 4:] = 0
        ham[4:, 3] = 0
    values, vectors = np.linalg.eigh(ham)
    pick = np.argmin(np.abs(values + SPLITTING / 4))
    return values[pick], vectors[3, pick] ** 2


def slope(function):
    """Central derivative at the tetrahedral angle, per radian."""
    return (function(TETRA + STEP) - function(TETRA - STEP)) / (2 * STEP)


# Energy and s weight from orthogonality alone, far from tetrahedral too.
for degrees in (93, 100, 109, 115, 119):
    theta = degrees * DEGREE
    assert abs(bare_energy(theta) + SPLITTING * s_weight(theta)) < 1e-8
    bonds = bond_directions(theta, theta, theta)
    dangling = hybrid_set(bonds)[3]
    axis = dangling[1:] / np.linalg.norm(dangling[1:])
    alpha = np.arccos(bonds[0] @ axis)
    assert alpha > np.pi / 2
    assert abs(dangling[0] ** 2 - 2 / np.tan(alpha) ** 2) < 1e-8
    assert abs(np.cos(theta) - 1 + 1.5 * np.sin(alpha) ** 2) < 1e-8

# First and second derivatives at the tetrahedral angle.
bare_slope = 9 * np.sqrt(2) / 8 * SPLITTING
assert abs(slope(bare_energy) / bare_slope - 1) < 1e-5
wide = 0.5 * DEGREE
curvature = (bare_energy(TETRA + wide) - 2 * bare_energy(TETRA)
             + bare_energy(TETRA - wide)) / wide ** 2
assert abs(curvature / (-45 / 16 * SPLITTING) - 1) < 2e-3  # step error
linear_shift = bare_slope * DEGREE
quadratic_shift = -45 / 32 * SPLITTING * DEGREE ** 2
shift_up = bare_energy(TETRA + DEGREE) - bare_energy(TETRA)
shift_down = bare_energy(TETRA - DEGREE) - bare_energy(TETRA)
assert abs(shift_up - linear_shift - quadratic_shift) < 2e-4  # cubic term
assert abs(shift_up - 0.2) < 0.01

# Only one of the three angles widened.
single_slope = slope(lambda t: bare_energy(t, TETRA, TETRA))
assert abs(single_slope / (bare_slope / 3) - 1) < 1e-5

# Other convention: angle between dangling axis and bond widened by one degree.
alpha_wide = TETRA + DEGREE
theta_from_axis = np.arccos(1 - 1.5 * np.sin(alpha_wide) ** 2)
axis_shift = bare_energy(theta_from_axis) - bare_energy(TETRA)
assert axis_shift < 0 and abs(axis_shift / linear_shift + 1) < 0.05

# Neighbour mixing: level, weight and slope by diagonalization.
cluster_results = []
for coupling in (3.0, COUPLING, 5.0):
    level, weight = cluster_level(TETRA, coupling)
    weight_formula = 1 / (1 + 3 * SPLITTING ** 2 / (16 * coupling ** 2))
    assert abs(level + SPLITTING / 4) < 1e-9
    assert abs(weight - weight_formula) < 1e-8
    full = slope(lambda t: cluster_level(t, coupling)[0])
    cut = slope(lambda t: cluster_level(t, coupling, True)[0])
    assert abs(full / (weight_formula * 3 * np.sqrt(2) / 4 * SPLITTING) - 1) < 1e-4
    assert abs(cut / (weight_formula * bare_slope) - 1) < 1e-4
    cluster_results.append((coupling, weight, cut * DEGREE, full * DEGREE))
cluster_shift = cluster_results[1][3]

# Angle change when the atom moves toward the plane of its fixed neighbours.
height = BOND_LENGTH / 3
radius = BOND_LENGTH * np.sqrt(8) / 3


def angle_at_height(h):
    first = np.array([radius, 0, -h])
    second = np.array([-radius / 2, radius * np.sqrt(3) / 2, -h])
    return np.arccos(first @ second / (first @ first))


small = 1e-4
angle_per_height = -(angle_at_height(height + small)
                     - angle_at_height(height - small)) / (2 * small)
assert abs(angle_per_height / (np.sin(TETRA) / BOND_LENGTH) - 1) < 1e-6

# Thermal and zero-point motion of a harmonic mode.
mass = MASS_U * const.atomic_mass
quantum = MODE_QUANTUM * const.e
zero_point_square = const.hbar ** 2 / (2 * mass * quantum) * 1e20
ratio = quantum / (const.k * TEMPERATURE)
mean_square = zero_point_square / np.tanh(ratio / 2)
levels = np.arange(400)
boltzmann = np.exp(-ratio * levels)
ladder = np.diag(np.sqrt(np.arange(1, 401)), 1)
position = np.sqrt(zero_point_square) * (ladder + ladder.T)
position_square = np.diag(position @ position)[:400]
summed = np.sum(boltzmann * position_square) / np.sum(boltzmann)
assert abs(summed / mean_square - 1) < 1e-9
rms_height = np.sqrt(mean_square)
rms_angle = rms_height * angle_per_height
zero_point_angle = np.sqrt(zero_point_square) * angle_per_height

hartree = const.physical_constants["Hartree energy in eV"][0]
print(f"s-p splitting: {SPLITTING:.1f} eV")
print(f"tetrahedral angle: {TETRA / DEGREE:.3f} degrees")
print(f"s weight at tetrahedral angle: {s_weight(TETRA):.4f}")
print(f"s weight after +1 degree: {s_weight(TETRA + DEGREE):.4f}")
print(f"bare energy below E_p, tetrahedral: {-bare_energy(TETRA):.4f} eV")
print(f"bare energy below E_p, +1 degree: {-bare_energy(TETRA + DEGREE):.4f} eV")
print(f"bare slope: {bare_slope:.3f} eV per radian")
print(f"linear shift for +1 degree: {linear_shift:.4f} eV")
print(f"second-order term for 1 degree: {quadratic_shift:.4f} eV")
print(f"finite shift for +1 degree: {shift_up:.4f} eV")
print(f"same finite shift: {shift_up / hartree:.5f} hartree")
print(f"finite shift for -1 degree: {shift_down:.4f} eV")
print(f"linear shift, one angle only +1 degree: {single_slope * DEGREE:.4f} eV")
print(f"shift if axis-to-bond angle widens 1 degree: {axis_shift:.4f} eV")
print(f"total rise from tetrahedral to planar: {SPLITTING * s_weight(TETRA):.2f} eV")
print("Neighbour mixing, linear shifts for +1 degree:")
for coupling, weight, cut, full in cluster_results:
    print(f"V = {coupling:.1f} eV: dangling weight {weight:.3f} (no unit)")
    print(f"  shift without direct coupling: {cut:.4f} eV")
    print(f"  shift of full cluster level: {full:.4f} eV")
print(f"cluster/bare slope ratio at V = {COUPLING:.1f} eV: "
      f"{cluster_shift / linear_shift:.3f} (no unit)")
print(f"bond length: {BOND_LENGTH:.2f} angstrom")
print(f"moving mass: {MASS_U:.0f} u")
print(f"mode quantum: {MODE_QUANTUM:.3f} eV")
print(f"temperature: {TEMPERATURE:.0f} K")
print(f"height change for 1 degree: {DEGREE / angle_per_height:.4f} angstrom")
print(f"rms height at temperature: {rms_height:.4f} angstrom")
print(f"rms angle at temperature: {rms_angle / DEGREE:.2f} degrees")
print(f"rms angle, zero-point only: {zero_point_angle / DEGREE:.2f} degrees")
print(f"rms bare-energy spread: {rms_angle * bare_slope:.3f} eV")
print(f"rms cluster-level spread: {rms_angle / DEGREE * cluster_shift:.3f} eV")
print("no test failed")
```

Running it gives:

```
s-p splitting: 7.2 eV
tetrahedral angle: 109.471 degrees
s weight at tetrahedral angle: 0.2500
s weight after +1 degree: 0.2227
bare energy below E_p, tetrahedral: 1.8000 eV
bare energy below E_p, +1 degree: 1.6031 eV
bare slope: 11.455 eV per radian
linear shift for +1 degree: 0.1999 eV
second-order term for 1 degree: -0.0031 eV
finite shift for +1 degree: 0.1969 eV
same finite shift: 0.00724 hartree
finite shift for -1 degree: -0.2030 eV
linear shift, one angle only +1 degree: 0.0666 eV
shift if axis-to-bond angle widens 1 degree: -0.2068 eV
total rise from tetrahedral to planar: 1.80 eV
Neighbour mixing, linear shifts for +1 degree:
V = 3.0 eV: dangling weight 0.481 (no unit)
  shift without direct coupling: 0.0961 eV
  shift of full cluster level: 0.0641 eV
V = 4.0 eV: dangling weight 0.622 (no unit)
  shift without direct coupling: 0.1244 eV
  shift of full cluster level: 0.0829 eV
V = 5.0 eV: dangling weight 0.720 (no unit)
  shift without direct coupling: 0.1440 eV
  shift of full cluster level: 0.0960 eV
cluster/bare slope ratio at V = 4.0 eV: 0.415 (no unit)
bond length: 2.35 angstrom
moving mass: 28 u
mode quantum: 0.050 eV
temperature: 300 K
height change for 1 degree: 0.0435 angstrom
rms height at temperature: 0.0447 angstrom
rms angle at temperature: 1.03 degrees
rms angle, zero-point only: 0.89 degrees
rms bare-energy spread: 0.205 eV
rms cluster-level spread: 0.085 eV
no test failed
```
